# How the Electron EDM Is Enhanced in Heavy Alkali Atoms: a numerical check

```python
"""Electron-EDM enhancement K = d_atom/d_e of alkali atoms.

Result under test (atomic units):
    K ~ C Z^3 alpha^2 F,   F = 3/(g (4 g^2 - 1)),  g = sqrt(1-(Z alpha)^2)
    C = (8/9) |R| / ((nu_s nu_p)^(3/2) (E_p - E_s))
R: radial dipole integral of the valence s1/2 and p1/2 orbitals,
nu = 1/sqrt(-2E), E: orbital energy without rest energy.
P, Q: upper and lower radial Dirac functions; V: potential energy.
h_sp = integral of Q_s Q_p dV/dr, the short-range EDM integral.

The radial Dirac equation is solved on a logarithmic grid with P on even
and Q on odd points, which makes the Hamiltonian symmetric tridiagonal.
Eigenvectors have unit sum of squares, so integrals are plain sums.
The atomic model is a frozen local core potential with a point nucleus.
"""
import numpy as np
from scipy.constants import fine_structure as alpha, physical_constants
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import jv

c = 1.0 / alpha
hartree_ev = physical_constants["Hartree energy in eV"][0]


def make_grid(Z, step, r_max=60.0):
    r_min = 1e-5 / Z
    n = int(np.log(r_max / r_min) / step)
    return r_min * np.exp(0.5 * step * np.arange(2 * n))


def dirac_matrix(r, step, V, kappa):
    diagonal = V.copy()
    diagonal[1::2] -= 2 * c**2
    off = c / (step * np.sqrt(r[:-1] * r[1:]))
    off[0::2] *= -np.exp(-kappa * step / 2)
    off[1::2] *= np.exp(kappa * step / 2)
    return diagonal, off


def bound_states(r, step, V, kappa):
    diagonal, off = dirac_matrix(r, step, V, kappa)
    return eigh_tridiagonal(diagonal, off, select="v",
                            select_range=(-c**2, 0.0), tol=1e-9,
                            lapack_driver="stebz")


def response(r, step, V, energy, s_state):
    """Solve (H_p1/2 - E_s) delta = r psi_s: all p1/2 states at once."""
    diagonal, off = dirac_matrix(r, step, V, 1)
    band = np.zeros((3, len(r)))
    band[0, 1:] = off
    band[1] = diagonal - energy
    band[2, :-1] = off
    return solve_banded((1, 1), band, r * s_state)


def gamma_of(Z):
    return np.sqrt(1 - (Z * alpha)**2)


def rel_factor(Z):
    g = gamma_of(Z)
    return 3 / (g * (4 * g**2 - 1))


def core_potential(Z, core, exchange, step):
    """Self-consistent Dirac core; exchange = 1 Kohn-Sham, 1.5 Slater."""
    r = make_grid(Z, step)
    x = np.log(r)
    V = -(1 + (Z - 1) / (1 + 0.6 * Z**(1 / 3) * r)**2) / r
    for iteration in range(100):
        weight = np.zeros_like(r)
        for kappa, count in core.items():
            _, vectors = bound_states(r, step, V, kappa)
            assert vectors.shape[1] >= count
            weight += 2 * abs(kappa) * np.sum(vectors[:, :count]**2, axis=1)
        density = (CubicSpline(x[0::2], weight[0::2] / step)(x)
                   + CubicSpline(x[1::2], weight[1::2] / step)(x))
        density = np.clip(density, 0, None)
        inside = cumulative_trapezoid(density, x, initial=0)
        outside = cumulative_trapezoid(density / r, x, initial=0)
        hartree = inside / r + outside[-1] - outside
        number_density = density / (4 * np.pi * r**3)
        local_x = -exchange * (3 * number_density / np.pi)**(1 / 3)
        change = -Z / r + hartree + local_x - V
        error = np.max(np.abs(r * change))
        if error < 2e-6:
            break
        V = V + 0.5 * change
    assert error < 2e-6, "core potential did not converge"
    assert abs(inside[-1] - (Z - 1)) < 1e-3
    slope = Z / r**2 + np.gradient(V + Z / r, x) / r
    return r, V, slope


def alkali(Z, core, exchange=1.0, step=0.015):
    r, V, slope = core_potential(Z, core, exchange, step)
    es, vs = bound_states(r, step, V, -1)
    ep, vp = bound_states(r, step, V, 1)
    Es, s = es[core[-1]], vs[:, core[-1]]
    Ep, p = ep[core[1]], vp[:, core[1]]
    near = 2 * (np.searchsorted(r, 0.1 / Z) // 2)
    s, p = s * np.sign(s[near]), p * np.sign(p[near])
    R = np.sum(r * s * p)
    h = np.sum((s * p * slope)[1::2])
    nu_s, nu_p = 1 / np.sqrt(-2 * Es), 1 / np.sqrt(-2 * Ep)
    F = rel_factor(Z)
    h_law = (2 / 3) * Z**3 * alpha**2 * F / (nu_s * nu_p)**1.5
    C = (8 / 9) * abs(R) / ((nu_s * nu_p)**1.5 * (Ep - Es))
    delta = response(r, step, V, Es, s)
    direct = (2 / 3) * np.sum(s[1::2]**2)
    K_full = direct + (4 / 3) * np.sum((delta * s * slope)[1::2])
    return dict(Z=Z, r=r, step=step, s=s, p=p, Es=Es, Ep=Ep, R=R, h=h,
                nu_s=nu_s, nu_p=nu_p, F=F, C=C, h_law=h_law,
                base=Z**3 * alpha**2, K_law=C * Z**3 * alpha**2 * F,
                K_pair=(4 / 3) * R * h / (Ep - Es), K_full=K_full,
                direct=direct)


# Solver against Sommerfeld energies, hydrogen-like ion of charge 55.
Z, step = 55, 0.015
r = make_grid(Z, step)
V = -Z / r
es, vs = bound_states(r, step, V, -1)
ep, vp = bound_states(r, step, V, 1)
g = gamma_of(Z)
solver_errors = []
for n, energy in ((1, es[0]), (2, ep[0])):
    exact = c**2 * (1 / np.sqrt(1 + (Z * alpha / (n - 1 + g))**2) - 1)
    solver_errors.append(abs(energy / exact - 1))
assert max(solver_errors) < 1e-3

# Short-range law for a highly excited pair; the level spacing of this
# ion is Z^2/nu^3. Corrections of relative order 1/n^2 are expected.
n = 12
h_numeric = abs(np.sum((vs[:, n - 1] * vp[:, n - 2] * Z / r**2)[1::2]))
h_formula = (2 / 3) * Z**5 * alpha**2 * rel_factor(Z) / (n - 1 + g)**3
rydberg_ratio = h_numeric / h_formula
assert abs(rydberg_ratio - 1) < 0.03

# Without beta, the induced moment must cancel <Sigma_z> completely.
Zt = 30
r = make_grid(Zt, step)
V = -Zt / r
energies, vectors = bound_states(r, step, V, -1)
s = vectors[:, 0]
delta = response(r, step, V, energies[0], s)
spin = np.sum(s[0::2]**2) - np.sum(s[1::2]**2) / 3
induced = -(2 / 3) * np.sum(delta * s * Zt / r**2)
assert abs(spin + induced) < 5e-3

# Bessel integral by quadrature, for caesium and francium.
bessel = []
for Zb in (55, 87):
    order = 2 * gamma_of(Zb)
    value = quad(lambda t: jv(order, t)**2 / t**3, 0, 50, limit=500)[0]
    closed = 1 / (4 * order * (order**2 - 1))
    assert abs(value / closed - 1) < 1e-4
    bessel.append((value, closed))

# Core shells: number of occupied levels for each kappa.
cores = {
    "Na": (11, {-1: 2, 1: 1, -2: 1}),
    "Rb": (37, {-1: 4, 1: 3, -2: 3, 2: 1, -3: 1}),
    "Cs": (55, {-1: 5, 1: 4, -2: 4, 2: 2, -3: 2}),
    "Fr": (87, {-1: 6, 1: 5, -2: 5, 2: 3, -3: 3, 3: 1, -4: 1}),
}
atoms = {name: alkali(*data) for name, data in cores.items()}
cs = atoms["Cs"]
cs_slater = alkali(*cores["Cs"], exchange=1.5)
cs_coarse = alkali(*cores["Cs"], step=0.03)
assert abs(cs_coarse["K_full"] / cs["K_full"] - 1) < 0.02

# Common Bessel profile and normalization of Q in caesium.
r = cs["r"][1::2]
window = (r > 0.01 / 55) & (r < 0.3 / 55)
profile = jv(2 * gamma_of(55), np.sqrt(8 * 55 * r[window]))
norms, spreads = [], []
for label, nu in (("s", cs["nu_s"]), ("p", cs["nu_p"])):
    Q = cs[label][1::2][window] / np.sqrt(r[window] * cs["step"])
    amplitude = Q / profile
    spreads.append(np.ptp(amplitude) / abs(np.mean(amplitude)))
    norms.append(np.mean(amplitude)**2 / (55 * alpha**2 / nu**3))
assert max(spreads) < 0.08
assert max(abs(q - 1) for q in norms) < 0.25

for name in ("Rb", "Cs", "Fr"):
    a = atoms[name]
    assert abs(abs(a["h"]) / a["h_law"] - 1) < 0.25
    assert 6 < a["C"] < 16
assert a["R"] * a["h"] > 0 and cs["R"] * cs["h"] > 0
assert abs(cs["K_pair"] / cs["K_full"] - 1) < 0.3

# The relativistic factor is needed between rubidium and francium.
rb, fr = atoms["Rb"], atoms["Fr"]
without_F = (fr["K_full"] / fr["base"]) / (rb["K_full"] / rb["base"])
with_F = without_F * rb["F"] / fr["F"]
assert without_F > 1.7 and 0.7 < with_F < 1.4

# The posed comparison value; it enters no calculation above.
posed = 120.0
assert posed / 1.5 < cs["K_full"] < posed * 1.5

print(f"inverse fine-structure constant: {c:.6f}")
print(f"largest relative solver energy error: {max(solver_errors):.1e}")
print(f"Z=55 ion, n=12: h numeric/formula = {rydberg_ratio:.4f}")
print(f"Z=30 ion, 1s: <Sigma_z> = {spin:.5f}, induced = {induced:.5f}")
for name, (value, closed) in zip(("Cs", "Fr"), bessel):
    print(f"{name} Bessel integral: quad {value:.6f}, closed {closed:.6f}")
print("Alkali atoms, Kohn-Sham core exchange (atomic units):")
for name, a in atoms.items():
    print(f"{name}: Z={a['Z']}, E_s={a['Es']:.5f}, E_p={a['Ep']:.5f}, "
          f"|R|={abs(a['R']):.3f}")
    print(f"  nu_s={a['nu_s']:.3f}, nu_p={a['nu_p']:.3f}, "
          f"Z^3 alpha^2={a['base']:.4f}, F={a['F']:.3f}, C={a['C']:.2f}")
    print(f"  |h| numeric={abs(a['h']):.4f}, formula={a['h_law']:.4f}, "
          f"ratio={abs(a['h']) / a['h_law']:.3f}")
    print(f"  K: law={a['K_law']:.2f}, pair={a['K_pair']:.2f}, "
          f"all p1/2={a['K_full']:.2f}")
print(f"Cs gamma: {gamma_of(55):.4f}")
print(f"Cs E_p-E_s: {cs['Ep'] - cs['Es']:.5f} hartree")
print(f"Cs 6s binding energy: {-cs['Es'] * hartree_ev:.3f} eV")
print(f"Cs direct term in K: {cs['direct']:.2e}")
print(f"Cs pair/all p1/2: {cs['K_pair'] / cs['K_full']:.3f}")
print(f"Cs A^2 numeric/formula: s {norms[0]:.3f}, p {norms[1]:.3f}")
print(f"Cs Bessel-profile spread: s {spreads[0]:.3f}, p {spreads[1]:.3f}")
print(f"Cs round estimate 10 Z^3 alpha^2: {10 * cs['base']:.1f}")
print(f"Cs round estimate with F: {10 * cs['base'] * cs['F']:.1f}")
print(f"Cs coarse-grid K, all p1/2: {cs_coarse['K_full']:.2f}")
print(f"Cs Slater exchange: E_s={cs_slater['Es']:.5f} hartree, "
      f"C={cs_slater['C']:.2f}")
print(f"  K: law={cs_slater['K_law']:.2f}, pair={cs_slater['K_pair']:.2f}, "
      f"all p1/2={cs_slater['K_full']:.2f}")
print(f"Fr/Rb ratio of K/(Z^3 alpha^2): {without_F:.3f}")
print(f"Fr/Rb ratio of K/(Z^3 alpha^2 F): {with_F:.3f}")
print(f"Cs K(all p1/2)/posed value {posed:.0f}: {cs['K_full'] / posed:.3f}")
print("all tests passed")
```

Output:

```
inverse fine-structure constant: 137.035999
largest relative solver energy error: 2.0e-05
Z=55 ion, n=12: h numeric/formula = 0.9945
Z=30 ion, 1s: <Sigma_z> = 0.98383, induced = -0.98363
Cs Bessel integral: quad 0.057934, closed 0.057935
Fr Bessel integral: quad 0.116581, closed 0.116581
Alkali atoms, Kohn-Sham core exchange (atomic units):
Na: Z=11, E_s=-0.23810, E_p=-0.13254, |R|=3.702
  nu_s=1.449, nu_p=1.942, Z^3 alpha^2=0.0709, F=1.012, C=6.60
  |h| numeric=0.0086, formula=0.0101, ratio=0.846
  K: law=0.47, pair=0.40, all p1/2=0.42
Rb: Z=37, E_s=-0.19865, E_p=-0.11757, |R|=4.644
  nu_s=1.586, nu_p=2.062, Z^3 alpha^2=2.6973, F=1.150, C=8.60
  |h| numeric=0.3698, formula=0.3496, ratio=1.058
  K: law=26.69, pair=28.24, all p1/2=31.31
Cs: Z=55, E_s=-0.18509, E_p=-0.11377, |R|=5.062
  nu_s=1.644, nu_p=2.096, Z^3 alpha^2=8.8597, F=1.390, C=9.87
  |h| numeric=1.4215, formula=1.2841, ratio=1.107
  K: law=121.53, pair=134.53, all p1/2=148.01
Fr: Z=87, E_s=-0.19599, E_p=-0.11973, |R|=4.961
  nu_s=1.597, nu_p=2.044, Z^3 alpha^2=35.0662, F=2.798, C=9.81
  |h| numeric=12.4512, formula=11.0915, ratio=1.123
  K: law=962.05, pair=1079.99, all p1/2=1192.89
Cs gamma: 0.9159
Cs E_p-E_s: 0.07132 hartree
Cs 6s binding energy: 5.037 eV
Cs direct term in K: 1.42e-05
Cs pair/all p1/2: 0.909
Cs A^2 numeric/formula: s 1.145, p 1.047
Cs Bessel-profile spread: s 0.014, p 0.007
Cs round estimate 10 Z^3 alpha^2: 88.6
Cs round estimate with F: 123.2
Cs coarse-grid K, all p1/2: 147.71
Cs Slater exchange: E_s=-0.22280 hartree, C=9.06
  K: law=111.65, pair=133.24, all p1/2=144.22
Fr/Rb ratio of K/(Z^3 alpha^2): 2.930
Fr/Rb ratio of K/(Z^3 alpha^2 F): 1.205
Cs K(all p1/2)/posed value 120: 1.233
all tests passed
```
